# Erosion rate of a sputtered surface from the ion current

**Question**

I am working on an exercise about sputter depth profiling. An ion beam delivers 100 µA/cm² to a flat target. The sputter yield is one, and the target has $5\times10^{22}$ atoms per cubic centimetre. I am supposed to show that the surface erodes at about 0.125 nm/s.

I can see that a current is charge per time, so dividing by the elementary charge should tell me how many ions arrive. After that I get stuck. I have atoms removed per area per second, and I need a speed. My idea was to divide by the number of atoms in one atomic layer, which gives layers per second. But that number depends on which crystal face is exposed, and the exercise doesn't mention a face, or even a crystal. Does the answer depend on it?

Two other things bother me. A yield of one can't mean that every ion knocks out one atom, so why may I calculate as if it did? And the exercise doesn't say what the ions are. Does that matter?

**Answer**

Your layer count works, but it needs one more factor: the thickness of a layer. Once that is included, the crystal face drops out. It is easier to count atoms by volume first and return to layers afterwards.

**From current to depth**

I use atomic units in the algebra, so the elementary charge is 1. Let

- $j$ be the ion current per unit area of the target surface,
- $q$ be the charge number of each ion, 1 for a singly charged ion,
- $Y$ be the mean number of target atoms lost per arriving ion,
- $n$ be the number of target atoms per unit volume.

Take a patch of surface of area $A$ and wait for a time $t$. The charge delivered to the patch is $jAt$. Each ion brings charge $q$, so the number of ions that have arrived is

$$N_{\rm ion}=\frac{jAt}{q}=FAt,\qquad F=\frac{j}{q}.$$

The flux $F$ is the number of ions per area per time. Each ion removes $Y$ atoms on average, so the mean number of atoms removed is

$$N=Y N_{\rm ion}=YFAt.$$

Now ask what this loss does to the surface. If the surface has moved down by $z$, the missing material is a slab of volume $Az$, which contained $nAz$ atoms. These are the atoms that were removed:

$$nAz=YFAt.$$

The area appears on both sides and cancels. Dividing by $n$ gives $z=(YF/n)\,t$, so the surface recedes at the constant speed

$$v=\frac{z}{t}=\frac{YF}{n}=\frac{jY}{qn}.$$

The dimensions show why the density is the missing piece in your attempt. Atoms per area per time, divided by atoms per volume, leaves volume per area per time, which is length per time.

**Putting in the numbers**

The exercise needs singly charged ions, $q=1$, although it doesn't say so. I convert everything to angstroms and seconds. One centimetre is $10^8$ Å, so 1 cm² is $10^{16}$ Å² and 1 cm³ is $10^{24}$ Å³.

The current of 100 µA is $10^{-4}$ C/s, spread over $10^{16}$ Å². That is $10^{-20}$ C/(s Å²). In these units the elementary charge is no longer 1, so it has to be divided out explicitly:

$$F=\frac{10^{-20}}{1.602\times10^{-19}}=0.0624\ \text{ions per Å}^2\text{ per second}.$$

The density is

$$n=\frac{5\times10^{22}}{10^{24}}=0.0500\ \text{atoms per Å}^3.$$

With $Y=1$,

$$v=\frac{1\times0.0624}{0.0500}=1.25\ \text{Å/s}=0.125\ \text{nm/s}.$$

This is the requested result. At this speed, removing 1000 Å takes 801 s.

Since $v$ is a product and quotient of the inputs, small relative errors combine simply. Taking the logarithm of $v=jY/(qn)$ and differentiating at fixed $q$ gives

$$\frac{\delta v}{v}=\frac{\delta j}{j}+\frac{\delta Y}{Y}-\frac{\delta n}{n}.$$

A yield that is 10% too high therefore makes the calculated speed 10% too high. The third digit of 0.125 follows from the round inputs; in an experiment it would mean something only if the current, yield and density were known that well.

**Why the crystal face drops out**

Suppose the target is a crystal with layers a distance $d$ apart, parallel to the surface. One layer accounts for a volume $d$ per unit area, so it contains $nd$ atoms per unit area. Atoms leave at the rate $YF$ per unit area, and the time to remove one layer is

$$t_{\rm layer}=\frac{nd}{YF}=\frac{d}{v}.$$

A densely packed layer takes longer to remove, but it is also thicker in the same proportion. The speed $d/t_{\rm layer}$ is $YF/n$ for every face, provided that $Y$ is the same.

Here is an example with an fcc crystal of the given density. Its cubic cell, with edge $a$, contains four atoms, so $n=4/a^3$ and

$$a=\left(\frac{4}{n}\right)^{1/3}=\left(\frac{4}{0.0500}\right)^{1/3}=4.309\ \text{Å}.$$

For a (100) surface, the layers are $a/2=2.154$ Å apart. Each square of area $a^2$ holds two atoms of a layer, which gives $2/a^2=0.1077$ atoms per Å². The time per layer is

$$t_{100}=\frac{0.1077}{0.0624}=1.73\ \text{s}.$$

For a (110) surface, the layers are $a/(2\sqrt2)=1.523$ Å apart. A layer has one atom in each rectangle with sides $a$ and $a/\sqrt2$, which gives $\sqrt2/a^2=0.0762$ atoms per Å². Now

$$t_{110}=\frac{0.0762}{0.0624}=1.22\ \text{s}.$$

The (110) layers disappear faster, but each one takes the surface down by a smaller distance. Dividing spacing by time gives 1.25 Å/s in both cases. So if you use layers, multiply your layers per second by the layer spacing.

This argument holds $Y$ fixed. The yield of a real crystal can itself depend on the face and on the beam direction. The erosion speed then differs between faces through $Y$, not through the number of atoms in a layer.

The layer picture also tells you how to read very short times. After one second $z=1.25$ Å, which is less than one (100) layer spacing. The surface has not moved down uniformly by a fraction of a layer. The number means that the atoms removed would fill $1.25/2.154=0.58$ of a layer.

**Why an average yield is enough**

You are right that a yield of one doesn't mean one atom per ion. Let an ion remove $k$ atoms with probability $p_k$. The yield is the mean,

$$Y=\langle k\rangle=\sum_k k\,p_k.$$

The mean total loss from $N_{\rm ion}$ impacts is $N_{\rm ion}\langle k\rangle$, because the mean of a sum is the sum of the means. Nothing else about the probabilities enters the mean depth. They do affect how much the depth of a finite patch scatters about that mean.

To find this scatter, let ions arrive independently at a constant average rate $\lambda=FA$, and divide the time into short intervals $\tau$. An interval contains an impact with probability $\lambda\tau$; two impacts in one interval can be neglected when $\tau$ is small. The number of atoms removed in the interval has mean $\lambda\tau\langle k\rangle$ and mean square $\lambda\tau\langle k^2\rangle$. Its variance is therefore

$$\lambda\tau\langle k^2\rangle-(\lambda\tau\langle k\rangle)^2.$$

There are $t/\tau$ independent intervals, and their variances add. The second term contributes $\lambda^2 t\tau\langle k\rangle^2$ in total, which vanishes as $\tau\to0$. What remains is

$$\sigma_N^2=\lambda t\langle k^2\rangle=FAt\,\langle k^2\rangle.$$

Since the mean depth of the patch is the number of removed atoms divided by $nA$, its standard deviation is

$$\sigma_z=\frac{\sigma_N}{nA}=\frac1n\sqrt{\frac{Ft\,\langle k^2\rangle}{A}}.$$

For a fixed time, the scatter falls as $1/\sqrt A$. For a fixed patch it grows as $\sqrt t$, but the depth grows as $t$, so the relative scatter falls as $1/\sqrt t$.

As a concrete case, let an ion remove 0, 1, 2 or 3 atoms with probabilities 0.4, 0.3, 0.2 and 0.1. Then

$$\langle k\rangle=0.3+2(0.2)+3(0.1)=1,$$

$$\langle k^2\rangle=0.3+4(0.2)+9(0.1)=2.$$

So 40% of the ions remove nothing, yet the yield is one. I ran a random simulation of this case on fcc slabs of the given density, with a patch of about $10^4$ Å² and a sputtering time of 800 s. The waiting times between impacts were drawn from an exponential distribution with mean $q/(jA)$. Atoms were taken away from the top down, and the depth was read from the highest atom left. A third run used doubly charged ions at the same current.

| Face, $q$ | Ions | Atoms removed | Depth (Å) | $vt$ (Å) |
|---|---:|---:|---:|---:|
| (100), 1 | 499631 | 499426 | 999.7 | 998.6 |
| (110), 1 | 500055 | 500151 | 1000.9 | 998.6 |
| (100), 2 | 249819 | 250656 | 499.8 | 499.3 |

For the first two rows the expected scatter is

$$\sigma_z\approx\frac{1}{0.0500}\sqrt{\frac{0.0624\times800\times2}{10^4}}=2.0\ \text{Å}.$$

For the third row the flux is halved, and the scatter is 1.4 Å. All three depths lie within two standard deviations of $vt$, which is unremarkable for a random count. The depth reading moves in steps of one layer spacing, because it refers to the highest remaining atom. It can therefore lie up to one spacing below the mean depth $N/(nA)$, to which $\sigma_z$ applies. In the third row this makes the agreement look closer than it is: the patch there has an area of 9989 Å², so the 250656 removed atoms correspond to a mean depth of 501.9 Å, about 1.8 standard deviations above $vt$.

The scatter is small even for this tiny patch. A crater of 1 cm² is $10^{12}$ times larger in area, so the same formula gives a scatter $10^6$ times smaller, about $2\times10^{-6}$ Å. This is the counting scatter of the average depth, not the roughness of the crater floor. The simulation removes atoms in order from the top, so it says nothing about roughness. It also takes the yield as an input and does not predict it.

**Does it matter what the ions are?**

It matters in two ways for the formula above. A third, the room taken up by ions that stay in the target, is discussed below. The first is the charge. At a fixed current, doubly charged ions arrive half as often, so with the same yield the surface recedes half as fast. That is the factor $1/q$, and it is why the third depth in the table is about half the first.

The second is the yield, which depends on the ion species, its energy, its angle of incidence and the target. The exercise gives you $Y$, so all of that is already contained in one number. If the ion energy changes, the formula stays the same, but you need the yield for the new energy.

**What the current has to mean**

The current in the formula is the current carried by the ions. A meter connected to the target may read something else. Suppose each positive ion releases $\gamma$ electrons that escape. An arriving ion brings charge $+q$, and every departing electron takes away $-1$, leaving the target more positive by 1. Both contributions have the same sign, so the measured current density is

$$j_{\rm meas}=(q+\gamma)F,\qquad F=\frac{j_{\rm meas}}{q+\gamma}.$$

Using $j_{\rm meas}/q$ for the flux would make the calculated speed too large by the factor $1+\gamma/q$. For $\gamma=0$ the simple result returns.

The area matters too. If the beam is tilted by an angle $\theta$ from the surface normal, a beam of cross-section $S$ covers an area $S/\cos\theta$ of the target. The same current is spread over more surface, so

$$j=j_{\rm beam}\cos\theta,\qquad v=\frac{j_{\rm beam}\,Y(\theta)\cos\theta}{qn}.$$

Here $v$ is still measured along the surface normal. At normal incidence $\cos\theta=1$, and the two current densities agree. The cosine alone doesn't tell you whether tilting slows the erosion, because the yield changes with angle as well.

**What happens to the ions that stay in the target?**

The derivation counts the target atoms that leave but ignores the volume of the ions that remain. With a yield of only one, this deserves attention. Suppose a fraction $s$ of the arriving ions is retained and each retained ion adds a volume $\Omega_i$. Each removed target atom takes away a volume $1/n$. If these volumes simply add, the surface recedes at

$$v=F\left(\frac{Y}{n}-s\,\Omega_i\right).$$

If every ion stayed and took up as much room as a target atom, then $s=1$ and $\Omega_i=1/n$. For $Y=1$ the bracket would be zero, and the surface would not recede at all. The result of 0.125 nm/s therefore assumes that retained ions don't keep adding volume to the target.

That condition can be met even when the surface region contains implanted ions. Suppose that region has reached a steady composition and thickness, so that ions leave it as fast as they arrive. As the surface recedes, fresh target material enters the region from below at the rate $nv$ atoms per area per time. In the steady state this must equal the loss of target atoms, $YF$. Hence $nv=YF$, and the original formula holds, with $n$ the density of the unaltered target underneath. During the initial build-up, the speed can be different.

$Y$ must also be the net loss. An atom that is ejected but lands back on the crater has not contributed to the erosion.

**Using the speed for a depth profile**

In a depth profile you record a signal against time and want it against depth. For a uniform target whose speed is steady from the start, $z=vt$ does the job. If the speed first has to settle while implanted ions build up, a constant depth offset can remain. For a stack of films, the yield and density change from film to film. If film $i$ has thickness $d_i$ and erosion speed $v_i=jY_i/(qn_i)$, the time to pass through the stack is the sum of the separate times:

$$t=\sum_i\frac{d_i}{v_i}=\frac{q}{j}\sum_i\frac{n_i d_i}{Y_i}.$$

This neglects the transitions at the interfaces, where the ion beam acts on both materials, so each film must be much thicker than the region the beam mixes.

If you use one reference speed $v_{\rm ref}$ for the whole stack, film $i$ appears to have the thickness

$$d_{i,\rm app}=v_{\rm ref}\,\frac{d_i}{v_i}.$$

A film that erodes at half the reference speed looks twice as thick as it is. When every film erodes at the reference speed, the apparent and true thicknesses agree, and you are back to the single speed of your exercise.
